# Roughness coupling between perpendicular magnetic layers: why conformal interfaces favour antiparallel alignment, part 2

Two ferromagnetic films separated by a thin rough spacer couple through the stray field of their roughness. The rigid case, perpendicular magnetization that ignores the local surface normal, is solved; here the magnetization may tilt.

The axis $z$ is the average film normal. All four interfaces share the profile $h(x)=A\cos qx$, $q=2\pi/\lambda$. The lower film lies between $z=-d_1+h$ and $z=h$, the upper between $z=t+h$ and $z=t+d_2+h$. Their magnetizations, of magnitude $M$, point along $+z$ and $sz$, with $s=+1$ for parallel and $s=-1$ for antiparallel films. The energy per projected area is $E=sJ$, so positive $J$ favours antiparallel films. Primes on $h$ and $\mathbf m$ mean $d/dx$; $\langle\cdot\rangle$ averages over $x$. Equations hold in SI units; in atomic units $\mu_0=4\pi\alpha^2$, with $\alpha$ the fine-structure constant.

With $\mathbf H=-\nabla\varphi$, charge $\rho=-\nabla\cdot\mathbf M$ of one film has energy $\mu_0\int\rho\varphi\,dV$ in the other's potential. Charge varying as $\cos qx$ has the sheet kernel $e^{-q|z|}/(2q)$. An upper face with charge $M$ has the potential $\tfrac12Mhe^{-qz}$ above it; the lower face carries the opposite charge. A direction $\mathbf m(x)$ gives the volume charge $-M\partial_xm_x$.

For small $qA$ the rigid value is

$$J_0=\tfrac14\mu_0M^2qA^2e^{-qt}\left(1-e^{-qd_1}\right)\left(1-e^{-qd_2}\right).$$

For small $qd_1$ and $qd_2$,

$$J\simeq\pi\alpha^2M^2q^3A^2d_1d_2e^{-qt}.$$

For $t>2A$, with modified Bessel functions $I_n$, the series is

$$J=\mu_0M^2\sum_{n=1}^{\infty}(-1)^{n+1}\frac{I_n(nqA)^2}{nq}\,e^{-nqt}\left(1-e^{-nqd_1}\right)\left(1-e^{-nqd_2}\right).$$

Its first relative correction to $J_0$, the correction formula of Part 1, is

$$(qA)^2\left[\tfrac14-\tfrac12e^{-qt}\left(1+e^{-qd_1}\right)\left(1+e^{-qd_2}\right)\right].$$

Direct integration over charges uses the kernel

$$g(\Delta x,\Delta z)=-\frac1{2q}\ln\bigl(2\cosh q\Delta z-2\cos q\Delta x\bigr).$$

Rigid in-plane magnetization across the grooves gives $-J$ at every amplitude.

For general roughness $h=\sum_{\mathbf k}h_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$, $k=|\mathbf k|$,

$$J_0=\tfrac12\mu_0M^2\sum_{\mathbf k\neq0}k\,|h_{\mathbf k}|^2e^{-kt}\left(1-e^{-kd_1}\right)\left(1-e^{-kd_2}\right).$$

Multiplying out the brackets gives four pair terms, one for each interface of one film with each of the other.

### When the magnetization partly follows the surface

Let the magnetization of a film tilt by a small amount proportional to the slope:

$$\mathbf m\simeq(-ch',\,0,\,1).$$

The local normal is $(-h',0,1)$ to the same order, so $c=1$ means that $\mathbf m$ follows it. The value $c=0$ is the rigid case, and negative $c$ is a tilt away from the normal. The tilt is taken as uniform through the thickness.

The volume charge is $cMh''=-cMq^2h$. Its potential above the lower film is

$$-cMq^2h\int_{-d_1}^{0}\frac{e^{-q(z-z')}}{2q}\,dz'=-\tfrac12cMh\,e^{-qz}\left(1-e^{-qd_1}\right).$$

The two faces of that film give $+\tfrac12Mhe^{-qz}(1-e^{-qd_1})$. The total is the rigid potential times $1-c_1$.

The upper film responds in the same way. In a potential $Bhe^{-qz}$ its faces contribute the energy

$$s\mu_0MqB\langle h^2\rangle e^{-qt}\left(1-e^{-qd_2}\right).$$

Its volume charge $-sc_2Mq^2h$, integrated from $t$ to $t+d_2$, contributes $-c_2$ times the same expression. Therefore

$$J=J_0(1-c_1)(1-c_2).$$

The coupling vanishes at this order if either film follows the local normal. In the limit of a thin film this is a known property of a uniform dipole shell: its potential is fixed by the solid angle it covers, which is the same for every point above an infinite sheet, corrugated or not.

### The size of the tilt

The tilt follows from a balance of four effects within one film. Let $K_l$ be the anisotropy energy density that favours the local normal, and $K_g$ the one that favours the global axis $z$. Let $X$ be the exchange stiffness, with energy density $X|\nabla\mathbf m|^2$. Write $\theta=m_x$.

The film's own magnetostatic field has three parts.

1. The rough faces. Inside the film, seen from below its upper face and from above its lower face, the potential is $-\tfrac12Mh[e^{qz}+e^{-q(z+d)}]$. Its average over the thickness is $-Mhf$, with
$$f=\frac{1-e^{-qd}}{qd}.$$
The mean field is thus $H_x=Mh'f$, and the energy density is $-\mu_0M^2f\theta h'$.

2. The volume charge $-M\theta'$. The thickness average of the kernel is
$$\frac1d\int\!\!\int\frac{e^{-q|z-z'|}}{2q}\,dz\,dz'=\frac{qd-1+e^{-qd}}{q^3d}=\frac{1-f}{q^2}.$$
It gives $H_x=M\theta''(1-f)/q^2=-M(1-f)\theta$, and the self-energy density $\tfrac12\mu_0M^2(1-f)\theta^2$.

3. The uniform demagnetizing field $H_z=-M$. A tilt lowers $m_z$ by $\theta^2/2$, which changes the energy density by $-\tfrac12\mu_0M^2\theta^2$.

The last two add to $-\tfrac12\mu_0M^2f\theta^2$. With anisotropy and exchange the energy density is

$$e=K_g\theta^2+K_l(\theta+h')^2+X\theta'^2-\mu_0M^2f\,\theta h'-\tfrac12\mu_0M^2f\,\theta^2 .$$

Setting $\theta=-ch'$, averaging, and using $\langle h''^2\rangle=q^2\langle h'^2\rangle$,

$$\frac{\langle e\rangle}{\langle h'^2\rangle}=K_gc^2+K_l(1-c)^2+Xq^2c^2+\mu_0M^2f\left(c-\tfrac12c^2\right).$$

The derivative with respect to $c$ vanishes at

$$c=\frac{2K_l-\mu_0M^2f}{D},\qquad D=2K_l+2K_g+2Xq^2-\mu_0M^2f .$$

The coefficient of $c^2$ in the energy is $D/2$, so the solution is a minimum if $D>0$. Subtracting from one,

$$1-c=\frac{2K_g+2Xq^2}{D}.$$

For $K_g\ge0$ and a stable film this is positive. Within this model of small tilts the coupling at order $A^2$ can shrink or grow, but it keeps its sign. When $(1-c_1)(1-c_2)$ becomes as small as $(qA)^2$, terms of order $A^4$ compete and the sign is no longer fixed by this argument. For two films that follow the local normal exactly, the remainder in the geometry of the example below is about $-0.06\,(qA)^2J_0$, which favours parallel films. The rigid limit is reached when $K_g+Xq^2$ is much larger than $|K_l-\tfrac12\mu_0M^2f|$.

The tilt was found for an isolated film. The partner film changes it slightly. The total energy has the form $U(c_1,c_2)+sW(c_1,c_2)$, where $W=J_0(1-c_1)(1-c_2)$. Minimizing for weak $W$ gives $U+sW$ at the isolated tilts, plus a relaxation energy of second order in $W$. That energy contains $s^2=1$ and is the same for both alignments. The difference between parallel and antiparallel is thus first corrected at third order in $W$.

### Worked example

The parameters are rough typical values for a perpendicular CoFeB/MgO/CoFeB tunnel junction:

- magnetization 1000 kA/m in both films
- reference layer $d_1=1.0$ nm, free layer $d_2=1.5$ nm, spacer $t=1.0$ nm
- roughness amplitude $A=0.30$ nm and wavelength 20 nm.

Then $q=0.3142\ \text{nm}^{-1}$, $qA=0.094$ and $\mu_0M^2=1.257\ \text{MJ/m}^3$. The prefactor is

$$\tfrac14(1.257\times10^6)(0.3142\times10^9)(0.30\times10^{-9})^2=8.88\times10^{-6}\ \text{J/m}^2 .$$

The spacer factor is 0.730, and the thickness factors are 0.270 and 0.376. The product gives $J_0=0.657\ \mu\text{J/m}^2$.

Integrating the kernel $g$ numerically over the charges at their true heights, with 160 equally spaced points per period, gives

$$J=0.653\ \mu\text{J/m}^2=4.07\ \mu\text{eV/nm}^2 .$$

This is 0.69 percent below the leading formula. The correction formula of Part 1 accounts for it: the first Bessel function adds 0.22 percent of $J_0$ and the second harmonic removes 0.91 percent. The same integration for in-plane magnetization across the grooves gives $-0.653\ \mu\text{J/m}^2$.

With the upper film shifted by half a period the integration gives $-0.665\ \mu\text{J/m}^2$, slightly larger in magnitude. The shift multiplies the $n$th term of the series by $\cos n\pi=(-1)^n$. All terms then have the same sign, and the second harmonic adds instead of subtracting.

Reversing the free layer changes the coupling energy by $2J$ and its energy in a field $B$ by $2Md_2B$, both per area. The coupling therefore acts as a field

$$B_J=\frac{J}{Md_2}=0.44\ \text{mT},$$

directed against the magnetization of the reference layer.

With amplitude and thicknesses held fixed, the series gives the following dependence on wavelength.

| Wavelength (nm) | $J$ (µJ/m²) |
|---|---|
| 10 | 2.67 |
| 20 | 0.653 |
| 40 | 0.116 |
| 80 | 0.017 |

From 40 to 80 nm the coupling falls by a factor of 6.7. The thin-film limit $J\propto q^3$ would give 8 for a doubling of the wavelength; the remaining exponentials explain the difference. Short-wavelength roughness thus counts most in this range, and a single root-mean-square height does not determine the coupling.

### How far the rigid assumption moves the result

Take $X=15$ pJ/m and a surface anisotropy of 1.3 mJ/m² for each film, again as rough typical values. Dividing by the thickness gives $K=1.30\ \text{MJ/m}^3$ for the reference layer and $0.867\ \text{MJ/m}^3$ for the free layer. The exchange term is $Xq^2=1.48\ \text{MJ/m}^3$, and the shape factors are $f=0.858$ and $0.797$.

If the anisotropy follows the local normal, then for the free layer

$$c_2=\frac{2(0.867)-1.257(0.797)}{2(0.867)+2(1.48)-1.257(0.797)}=0.20 .$$

The reference layer has $c_1=0.34$. The factor $(1-c_1)(1-c_2)$ is 0.53, and $J$ falls to $0.35\ \mu\text{J/m}^2$.

If the same anisotropy is tied to the global axis, the numerators lose the term $2K$. The tilts become $c_1=-0.24$ and $c_2=-0.27$: the film's own demagnetizing field turns the magnetization away from the local normal. The factor is 1.58, and $J$ rises to $1.04\ \mu\text{J/m}^2$. Minimizing the energy of both films together, separately for each alignment, gives the same two values of $J$ to the digits shown.

The rigid formula is therefore good to a factor of about two for these parameters. With anisotropy of the local kind, it is exchange that keeps the magnetization from following the surface fully, because it resists a tilt that alternates every 10 nm; without it the formula gives $c=1$. With a global axis the anisotropy helps as well: $K_g$ is 1.30 or $0.867\ \text{MJ/m}^3$, comparable to $Xq^2$. At longer wavelengths $Xq^2$ falls. If the anisotropy is of the local kind, $1-c$ then falls with it, and the rigid formula increasingly overestimates the coupling: the factor $(1-c_1)(1-c_2)$ is 0.19 at 40 nm and 0.03 at 80 nm. With a global axis the error runs the other way, and the factor rises to 2.8 and 4.6. The factor of two thus belongs to the wavelength of 20 nm.

### Comparison with a real junction

In CoFeB/MgO junctions the perpendicular anisotropy arises largely at the interface, so the local-normal case is the closer description, and $0.35\ \mu\text{J/m}^2$ is the better estimate for the chosen roughness. It assumes a tilt uniform through the thickness; placing the anisotropy at the barrier face and letting the tilt vary with depth raises it by about 3 percent, to $0.36\ \mu\text{J/m}^2$. The amplitude and wavelength depend on the deposition and are the least certain inputs; since $J_0\propto A^2$, doubling the amplitude at fixed wavelength multiplies the leading value by four. Exchange through the barrier has been left out. It may be comparable to the roughness coupling or larger, and has to be added with its own sign.

In a small patterned device the absence of edges is a poor assumption. A patterned reference layer of radius $R$ has a stray field even when it is flat. A disk with surface charge $M$ produces on its axis, at distance $z$,

$$H=\int_0^R\frac{Mrz\,dr}{2(r^2+z^2)^{3/2}}=\frac M2\left(1-\frac{z}{\sqrt{z^2+R^2}}\right).$$

Subtracting the oppositely charged lower face gives

$$B=\frac{\mu_0M}{2}\left[\frac{z+d_1}{\sqrt{(z+d_1)^2+R^2}}-\frac{z}{\sqrt{z^2+R^2}}\right].$$

At the middle of the free layer, $z=t+d_2/2=1.75$ nm. For $R=20$ nm the field at the centre is 31 mT. It points along the reference magnetization and favours parallel films. It is about seventy times the roughness field of 0.44 mT and has the opposite sign. For a single uncompensated reference layer with these thicknesses, the two fields at the centre become equal at a radius of about 1.4 µm. This is not yet the radius at which the preferred alignment changes. For a rigid free layer the energy depends on the stray field averaged over the whole layer, and that field grows from the centre to a maximum about 2 nm inside the edge, before it drops steeply at the edge itself. For a free layer of the same radius as the reference layer, the average is still about 1.8 mT at 1.4 µm, and it falls to the rigid roughness field only at a radius of about 7.6 µm, or to the 0.23 mT of the local-normal case at about 15 µm. The antiparallel preference derived here is thus a property of extended films. In a small pillar it is a correction to the edge field, unless further magnetic layers cancel that field.

Temperature enters in two ways. The rigid coupling scales as $M^2$, so a ten percent loss of magnetization lowers it by 19 percent. For the pillar of 20 nm radius, the energy difference $2J\pi R^2$ from the rigid coupling is 0.40 of $k_BT$ at 300 K. Roughness coupling alone would not hold such a pillar in the antiparallel state.

### Notes for implementation

The amplitude $A$ is half the height from trough to crest, and for a sine $A^2$ is twice the mean-square roughness. Entering the full height for $A$ overestimates $J_0$ by a factor of four. For a measured height map, the sum over $\mathbf k$ should be used, in the form given only if all four interfaces carry the same profile. Otherwise the four pair terms are summed separately, each with the real part of $h^{(i)}_{\mathbf k}h^{(j)*}_{\mathbf k}$ for its own two interfaces in place of $|h_{\mathbf k}|^2$. The difference can be large: with matching facing interfaces and flat outer faces the example gives $6.5\ \mu\text{J/m}^2$, ten times the conformal value.

For $t>2A$ the series replaces the leading formula when $qA$ is not small. If the charges are integrated directly instead, both faces of both films must be included, since the uniform part cancels only in the sum. The tilt factor should be evaluated separately at each wavevector, because $c$ depends on $q$ through both $f$ and $Xq^2$. A value $D\le0$ means that the assumed perpendicular state is unstable against this tilt, and the formulas no longer apply. A positive $D$ at the roughness wavevector is not enough, because exchange can make it positive in a film that is unstable against a uniform tilt. The limit $q\to0$, where $f\to1$, gives the further condition $K_l+K_g>\tfrac12\mu_0M^2$. Both films of the example satisfy it, the free layer with a modest margin: at the same surface anisotropy and thickness it would fail for a magnetization above about 1170 kA/m.

Numerical values quoted here were computed with a short program.
